# Source-drain asymmetry from a tilted implant and its removal by dose splitting: verification in Python

```python
"""Claim under test: one tilted implant past a gate gives a doping profile
that is not mirror symmetric, so the saturation current changes when source
and drain are exchanged; equal doses from opposite azimuths remove this.

x: source-drain axis, gate centred at x = 0; lengths in nm.
tilt: beam angle from wafer normal; azimuth: beam angle from the x axis.
Dose profiles are fractions of the full dose per wafer area.
Access region: from gate edge to the heavily doped contact region.
Material parameters are rough typical values for a half-micrometre process.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, trapezoid
from scipy.optimize import brentq
from scipy.stats import norm

GATE_L, GATE_H, WIDTH, ACCESS = 500.0, 250.0, 10000.0, 150.0
RANGE, STRAGGLE, LATERAL, DIFFUSION = 50.0, 20.0, 18.0, 25.0
TILT = np.radians(7.0)
DOSE, MU_EXT, ACCEPTORS = 5e13, 130.0, 1e17      # cm^-2, cm^2/Vs, cm^-3
T_OX, MU_CH, V_SAT = 10.0, 400.0, 8e6            # nm, cm^2/Vs, cm/s
OVERDRIVE, V_DRAIN, TEMP = 1.0, 3.3, 300.0       # V, V, K
Q = const.e
V_T = const.k * TEMP / Q
C_OX = 3.9 * const.epsilon_0 / (T_OX * 1e-9)     # F/m^2
BETA = MU_CH * 1e-4 * C_OX * WIDTH / GATE_L      # A/V^2
distance = np.linspace(0, ACCESS, 61)
x_left, x_right = -GATE_L / 2 - distance, GATE_L / 2 + distance


def dose_formula(x, tilt, azimuth, diffusion=DIFFUSION):
    u = np.sin(tilt) * np.cos(azimuth)
    shadow = GATE_H * np.tan(tilt) * np.cos(azimuth)
    sigma = np.sqrt((STRAGGLE * u)**2 + LATERAL**2 * (1 - u*u) + diffusion**2)
    left = -GATE_L / 2 + min(shadow, 0) + RANGE * u
    right = GATE_L / 2 + max(shadow, 0) + RANGE * u
    return norm.cdf((left - x) / sigma) + norm.cdf((x - right) / sigma)


def dose_traced(x, tilt, azimuth, opaque=True):
    """Follow rays through the gate and add up the ion end points."""
    u = np.sin(tilt) * np.cos(azimuth)
    step = 0.25
    aim = np.arange(-700, 700, step) + step / 2
    height = (np.arange(500) + 0.5) * GATE_H / 500
    slope = np.tan(tilt) * np.cos(azimuth)
    inside = np.abs(aim[:, None] - slope * height) < GATE_L / 2
    gate_path = inside.mean(axis=1) * GATE_H / np.cos(tilt)
    nodes = np.linspace(-5, 5, 31)
    weights = np.exp(-nodes**2 / 2)
    weights /= weights.sum()
    spread = np.sqrt(LATERAL**2 * (1 - u*u) + DIFFUSION**2)
    total = np.zeros(len(x))
    for node, weight in zip(nodes, weights):
        path = RANGE + STRAGGLE * node
        lands = gate_path == 0
        if not opaque:
            lands = lands | (path > gate_path)
        end = (aim + (path - gate_path) * u)[lands]
        arg = (x[:, None] - end) / spread
        total += weight * np.exp(-arg**2 / 2).sum(axis=1)
    return total * step / (spread * np.sqrt(2 * np.pi))


def resistance(fraction):
    sheet = 1 / (Q * MU_EXT * DOSE * fraction)
    return simpson(sheet, x=distance) / WIDTH


def sat_current(r):
    a = BETA * r * OVERDRIVE
    return (1 + a - np.sqrt(1 + 2 * a)) / (BETA * r * r)


def smooth_current(r_source, r_drain, v_drain, body=1.0):
    """Current from a smooth channel charge, solved with both resistances."""
    def mismatch(current):
        v = np.linspace(current * r_source, v_drain - current * r_drain, 4001)
        charge = V_T * np.logaddexp(0, (OVERDRIVE - body * v) / V_T)
        return BETA * trapezoid(charge, v) - current
    return brentq(mismatch, 0, BETA * OVERDRIVE**2, xtol=1e-15, rtol=1e-12)


def exchange(r_a, r_b, law=sat_current):
    """Percent current gain with side a, not side b, used as source."""
    return 100 * (law(r_a) / law(r_b) - 1)


# Ray-traced profiles against the closed form, several directions.
x_all = np.linspace(-400, 400, 81)
worst = 0.0
for tilt_deg, azimuth_deg in [(7, 0), (7, 180), (20, 30), (20, 210), (7, 90)]:
    angles = np.radians([tilt_deg, azimuth_deg])
    error = dose_traced(x_all, *angles) - dose_formula(x_all, *angles)
    worst = max(worst, np.max(np.abs(error)))
assert worst < 3e-3     # ray spacing of 0.25 nm limits the edge position

# Lateral variance from an explicitly rotated three-dimensional covariance.
a, b = np.radians([40, 25])
turn_y = np.array([[np.cos(a), 0, np.sin(a)], [0, 1, 0],
                   [-np.sin(a), 0, np.cos(a)]])
turn_z = np.array([[np.cos(b), -np.sin(b), 0], [np.sin(b), np.cos(b), 0],
                   [0, 0, 1]])
turn = turn_z @ turn_y
cov = turn @ np.diag([LATERAL**2, LATERAL**2, STRAGGLE**2]) @ turn.T
u_test = np.sin(a) * np.cos(b)
assert np.isclose(cov[0, 0], (STRAGGLE * u_test)**2
                  + LATERAL**2 * (1 - u_test**2), rtol=1e-12)

# Annealing by finite-difference diffusion against the added variance.
x_fd = np.arange(-800, 801, 4.0)
n_fd = dose_formula(x_fd, TILT, 0, diffusion=0)
for _ in range(100):
    n_fd[1:-1] += DIFFUSION**2 / 2 / 100 / 16 * np.diff(n_fd, 2)
assert np.max(np.abs(n_fd - dose_formula(x_fd, TILT, 0))) < 2e-3

# Half-dose edges found on the traced profile.
u = np.sin(TILT)
shadow = GATE_H * np.tan(TILT)
edge_left = -GATE_L / 2 + RANGE * u
edge_right = GATE_L / 2 + shadow + RANGE * u
near = np.linspace(-20, 20, 41)
found_left = np.interp(-0.5, -dose_traced(edge_left + near, TILT, 0),
                       edge_left + near)
found_right = np.interp(0.5, dose_traced(edge_right + near, TILT, 0),
                        edge_right + near)
assert abs(found_left - edge_left) < 0.25
assert abs(found_right - edge_right) < 0.25

# Mirror symmetry of the split implant, from separately traced beams.
traced_0 = dose_traced(x_all, TILT, 0)
traced_180 = dose_traced(x_all, TILT, np.pi)
traced_split = (traced_0 + traced_180) / 2
odd_single = np.max(np.abs(traced_0 - traced_0[::-1]))
odd_split = np.max(np.abs(traced_split - traced_split[::-1]))
assert odd_single > 0.2 and odd_split < 1e-3

# Gate of finite width, oblique azimuth: half-turn yes, mirror no.
# Mean errors are over a 1200 nm square; the 10 nm grid makes the mirror
# value good to about ten percent only.
grid = np.linspace(-600, 600, 121)
gx, gy = np.meshgrid(grid, grid, indexing="ij")
light = np.zeros_like(gx)
for azimuth in np.radians([30, 210]):
    dark = np.zeros(gx.shape, bool)
    for height in np.linspace(0, GATE_H, 60):
        shift = height * np.tan(np.radians(20))
        dark |= ((np.abs(gx - shift * np.cos(azimuth)) < GATE_L / 2 + 1)
                 & (np.abs(gy - shift * np.sin(azimuth)) < 301))
    light += 0.5 * ~dark
turn_error = np.mean(np.abs(light - light[::-1, ::-1]))
mirror_error = np.mean(np.abs(light - light[::-1, :]))
assert turn_error < 1e-4 and mirror_error > 1e-3

# Access resistances and currents.
n_left = dose_formula(x_left, TILT, 0)
n_right = dose_formula(x_right, TILT, 0)
r_left, r_right = resistance(n_left), resistance(n_right)
n_split = (n_left + dose_formula(x_left, TILT, np.pi)) / 2
r_split = resistance(n_split)
r_turned = resistance(dose_formula(x_left, TILT, np.pi / 2))
for x_side, r_side in [(x_left, r_left), (x_right, r_right)]:
    assert abs(resistance(dose_traced(x_side, TILT, 0)) / r_side - 1) < 0.01
i_left, i_right = sat_current(r_left), sat_current(r_right)
single = exchange(r_left, r_right)

# Current laws against the smooth-charge solution.
s_left = smooth_current(r_left, r_right, V_DRAIN)
s_right = smooth_current(r_right, r_left, V_DRAIN)
assert abs(s_left / i_left - 1) < 5e-3      # thermal tail of the charge
assert abs(s_left / s_right - i_left / i_right) < 1e-3
assert abs(smooth_current(r_left, 2 * r_right, V_DRAIN) / s_left - 1) < 1e-6
v_small = 1e-3
lin_a = smooth_current(r_left, r_right, v_small)
lin_b = smooth_current(r_right, r_left, v_small)
r_total = r_left + r_right + 1 / (BETA * OVERDRIVE)
assert abs(lin_a / lin_b - 1) < 2e-4
assert abs(lin_a * r_total / v_small - 1) < 2e-3
r_mean = (r_left + r_right) / 2
i_mean = sat_current(r_mean)
gm = BETA * (OVERDRIVE - i_mean * r_mean)
first_order = i_mean * gm * (r_right - r_left) / (1 + gm * r_mean)
assert abs(first_order / (i_left - i_right) - 1) < 0.01


def pair_exchange(share, tilt_a, tilt_b):
    sides = [share * dose_formula(x, tilt_a, 0)
             + (1 - share) * dose_formula(x, tilt_b, np.pi)
             for x in (x_left, x_right)]
    return exchange(resistance(sides[0]), resistance(sides[1]))


equal = pair_exchange(0.5, TILT, TILT)
unequal = pair_exchange(0.52, TILT, TILT)
tilt_error = pair_exchange(0.5, TILT + np.radians(0.5), TILT - np.radians(0.5))
assert abs(equal) < 1e-8 and abs(unequal) > 1e-3

# Sizes of some neglected effects. Implanted donors under the gate are left
# out of the channel charge throughout; they can change the exchange and
# turned-gate percentages as much as any effect below, even in sign.
v_crit = 2 * V_SAT / MU_CH * GATE_L * 1e-7


def velocity_current(r):
    def mismatch(current):
        v = OVERDRIVE - current * r
        return BETA * v * v / 2 / (1 + v / v_crit) - current
    return brentq(mismatch, 0, BETA * OVERDRIVE**2 / 2, xtol=1e-15)


velocity = exchange(r_left, r_right, velocity_current)
eps_si = 11.7 * const.epsilon_0
bend = 2 * V_T * np.log(ACCEPTORS / 1e10)
depletion = np.sqrt(2 * eps_si * bend / (Q * ACCEPTORS * 1e6))
body = 1 + eps_si / depletion / C_OX
body_change = 100 * (smooth_current(r_left, r_right, V_DRAIN, body)
                     / smooth_current(r_right, r_left, V_DRAIN, body) - 1)
corner = exchange(resistance(dose_traced(x_left, TILT, 0, False)),
                  resistance(dose_traced(x_right, TILT, 0, False)))
z = np.linspace(0, 300, 301)
z_mean = RANGE * np.cos(TILT)
z_var = (STRAGGLE * np.cos(TILT))**2 + (LATERAL * np.sin(TILT))**2
z_sigma = np.sqrt(z_var + DIFFUSION**2)
depth_shape = norm.pdf(z, z_mean, z_sigma) + norm.pdf(z, -z_mean, z_sigma)


def refined_resistance(fraction):
    """Doping-dependent mobility and acceptor compensation, depth by depth."""
    donors = DOSE * fraction[:, None] * depth_shape * 1e7
    mobility = 68.5 + 1345.5 / (1 + ((donors + ACCEPTORS) / 9.2e16)**0.711)
    net = np.maximum(donors - ACCEPTORS, 0)
    sheet = Q * simpson(mobility * net, x=z * 1e-7, axis=1)
    return simpson(1 / sheet, x=distance) / WIDTH


ref_left, ref_right = refined_resistance(n_left), refined_resistance(n_right)
refined = exchange(ref_left, ref_right)
lost = 100 * norm.cdf(-z_mean / np.sqrt(z_var))
sigma = np.sqrt((STRAGGLE*u)**2 + LATERAL**2*(1-u*u) + DIFFUSION**2)

print(f"Gate length, height, width: {GATE_L:.0f}, {GATE_H:.0f}, {WIDTH:.0f} nm")
print(f"Access length, oxide thickness: {ACCESS:.0f}, {T_OX:.0f} nm")
print(f"Tilt: {np.degrees(TILT):.1f} deg; dose: {DOSE:.1e} cm^-2")
print(f"Range, straggle, lateral straggle: {RANGE:.0f}, {STRAGGLE:.0f}, "
      f"{LATERAL:.0f} nm")
print(f"Anneal spread sqrt(2Dt): {DIFFUSION:.0f} nm")
print(f"Extension, channel mobility: {MU_EXT:.0f}, {MU_CH:.0f} cm2/Vs")
print(f"Overdrive, drain voltage: {OVERDRIVE:.1f}, {V_DRAIN:.1f} V")
print(f"Temperature: {TEMP:.0f} K; acceptors: {ACCEPTORS:.1e} cm^-3")
print(f"Shadow length: {shadow:.2f} nm")
print(f"Lateral drift of ions: {RANGE * u:.2f} nm")
print(f"Total lateral sigma: {sigma:.2f} nm")
print(f"Half-dose edges, formula: {edge_left:.2f}, {edge_right:.2f} nm")
print(f"Half-dose edges, ray traced: {found_left:.2f}, {found_right:.2f} nm")
print(f"Overlap difference: {shadow + 2 * RANGE * u:.2f} nm")
print(f"Largest profile error, traced - formula: {worst:.1e} of dose")
print(f"Dose fraction at gate edge, open side: {n_left[0]:.3f}")
print(f"Dose fraction at gate edge, shaded side: {n_right[0]:.3f}")
print(f"Dose fraction at gate edge, equal split: {n_split[0]:.3f}")
print(f"Shaded-edge dose: {DOSE * n_right[0]:.2e} cm^-2")
print(f"Channel electrons at source: {C_OX*OVERDRIVE/Q*1e-4:.2e} cm^-2")
print(f"Full-dose sheet resistance: {1/(Q*MU_EXT*DOSE):.0f} ohm/square")
print(f"Access resistance, open side: {r_left:.2f} ohm")
print(f"Access resistance, shaded side: {r_right:.2f} ohm")
print(f"Access resistance, each side, equal split: {r_split:.2f} ohm")
print(f"Access resistance, gate turned 90 deg: {r_turned:.2f} ohm")
print(f"Beta: {BETA * 1e3:.3f} mA/V^2")
print(f"Saturation current, open side as source: {i_left * 1e3:.4f} mA")
print(f"Saturation current, shaded side as source: {i_right * 1e3:.4f} mA")
print(f"Saturation current, equal split: {sat_current(r_split)*1e3:.4f} mA")
print(f"Current difference: {(i_left - i_right) * 1e6:.2f} uA; "
      f"first order: {first_order * 1e6:.2f} uA")
print(f"Exchange change, single implant: {single:.3f} %")
print(f"Exchange change, smooth charge: {100*(s_left/s_right-1):.3f} %")
print(f"Exchange change at 1 mV drain: {100 * (lin_a / lin_b - 1):.5f} %")
print(f"Exchange change, equal split: {abs(equal):.3f} %")
print(f"Exchange change, 52:48 split: {unequal:.3f} %")
print(f"Exchange change, split with tilts 7.5 and 6.5 deg: {tilt_error:.3f} %")
print(f"Turned gate against split gate, current: "
      f"{exchange(r_turned, r_split):.3f} %")
print(f"Largest mirror difference, single: {odd_single:.3f} of dose")
print(f"Largest mirror difference, split: {odd_split:.1e} of dose")
print(f"Finite gate, 20 deg tilt, 30/210 deg azimuths: mean half-turn error "
      f"{turn_error:.1e}, mirror error {mirror_error:.1e} of dose")
print(f"Velocity-saturation voltage: {v_crit:.2f} V")
print(f"Exchange change with velocity saturation: {velocity:.3f} %")
print(f"Body factor: {body:.3f}; exchange change with it: {body_change:.3f} %")
print(f"Exchange change with ions passing gate corners: {corner:.3f} %")
print(f"Access resistances with varying mobility and compensation: "
      f"{ref_left:.2f}, {ref_right:.2f} ohm")
print(f"Exchange change with these resistances: {refined:.3f} %")
print(f"Gaussian tail above the surface before anneal: {lost:.2f} % of dose")
print("OK")
```

Running it gives:

```
Gate length, height, width: 500, 250, 10000 nm
Access length, oxide thickness: 150, 10 nm
Tilt: 7.0 deg; dose: 5.0e+13 cm^-2
Range, straggle, lateral straggle: 50, 20, 18 nm
Anneal spread sqrt(2Dt): 25 nm
Extension, channel mobility: 130, 400 cm2/Vs
Overdrive, drain voltage: 1.0, 3.3 V
Temperature: 300 K; acceptors: 1.0e+17 cm^-3
Shadow length: 30.70 nm
Lateral drift of ions: 6.09 nm
Total lateral sigma: 30.82 nm
Half-dose edges, formula: -243.91, 286.79 nm
Half-dose edges, ray traced: -243.91, 286.84 nm
Overlap difference: 42.88 nm
Largest profile error, traced - formula: 6.9e-04 of dose
Dose fraction at gate edge, open side: 0.578
Dose fraction at gate edge, shaded side: 0.116
Dose fraction at gate edge, equal split: 0.347
Shaded-edge dose: 5.82e+12 cm^-2
Channel electrons at source: 2.16e+12 cm^-2
Full-dose sheet resistance: 960 ohm/square
Access resistance, open side: 15.64 ohm
Access resistance, shaded side: 27.28 ohm
Access resistance, each side, equal split: 18.60 ohm
Access resistance, gate turned 90 deg: 16.14 ohm
Beta: 2.763 mA/V^2
Saturation current, open side as source: 1.3246 mA
Saturation current, shaded side as source: 1.2860 mA
Saturation current, equal split: 1.3145 mA
Current difference: 38.61 uA; first order: 38.59 uA
Exchange change, single implant: 3.002 %
Exchange change, smooth charge: 3.002 %
Exchange change at 1 mV drain: 0.00257 %
Exchange change, equal split: 0.000 %
Exchange change, 52:48 split: 0.088 %
Exchange change, split with tilts 7.5 and 6.5 deg: 0.155 %
Turned gate against split gate, current: 0.638 %
Largest mirror difference, single: 0.509 of dose
Largest mirror difference, split: 3.3e-16 of dose
Finite gate, 20 deg tilt, 30/210 deg azimuths: mean half-turn error 0.0e+00, mirror error 8.9e-03 of dose
Velocity-saturation voltage: 2.00 V
Exchange change with velocity saturation: 1.728 %
Body factor: 1.289; exchange change with it: 3.002 %
Exchange change with ions passing gate corners: 2.119 %
Access resistances with varying mobility and compensation: 13.58, 19.13 ohm
Exchange change with these resistances: 1.447 %
Gaussian tail above the surface before anneal: 0.65 % of dose
OK
```
